# Solution key: minimax bias for correction through focus

## Data, signs and premises

An isolated dark line is exposed with KrF light of wavelength 248 nm. Defocus $z$ is measured from best focus and covers $|z|\le Z$, with $Z$ = 200 nm. The edge error $e$ is the printed edge position minus its target, positive when the line is too wide on that side. The model is

$$e(z)=e_0+b z^2 .$$

Moving the mask edges changes $e_0$ and is taken to leave $b$ unchanged. The curvature is assumed to be $b$ = -2.5 × 10⁻⁴ nm⁻¹, so this model line narrows with defocus. The numerical aperture in air is assumed to be 0.6. The allowed edge error is $\tau$ = 6 nm. All numerical results below belong to this model line.

The worst error is $E=\max_{|z|\le Z}|e(z)|$. The root-mean-square error $S$ is taken over defocus distributed uniformly on the same range.

## 1. Reduce the problem by dimensional analysis [3 marks]

Edge position and defocus may be measured in separate length units, $L_x$ and $L_z$, because the model never adds one to the other. Then $e_0$ and $E$ have dimension $L_x$, $Z$ has dimension $L_z$, and $b$ has dimension $L_xL_z^{-2}$. The one independent dimensionless variable is

$$u=\frac{e_0}{bZ^2},\qquad\text{so}\qquad E=|b|Z^2\,G(u),\quad S=|b|Z^2\,Q(u).$$

Changing $Z$ by a factor $q$ at fixed $u$ therefore changes both errors by $q^2$. Here the scale $|b|Z^2$ is 10 nm.

## 2. Find the two optimal biases [5 marks]

Put $s=z^2/Z^2$, which covers $0\le s\le1$. Since $|u+s|$ is convex in $s$, its maximum lies at an end of the interval:

$$G(u)=\max(|u|,|u+1|)=\tfrac12+\left|u+\tfrac12\right| .$$

The minimum is at $u=-\tfrac12$, that is

$$\boxed{e_0=-\tfrac12 bZ^2,\qquad E_{\min}=\tfrac12|b|Z^2 .}$$

Correction at best focus has $u=0$ and $G=1$, so the minimax bias halves its worst error.

For uniform defocus, with $x=z/Z$,

$$Q^2(u)=\int_0^1(u+x^2)^2\,dx=u^2+\tfrac23u+\tfrac15=\left(u+\tfrac13\right)^2+\tfrac4{45}.$$

The least-squares bias is therefore $e_0=-bZ^2/3$, with $S_{\min}=2|b|Z^2/(3\sqrt5)$. For the model line:

| Correction | $u$ | $e_0$ (nm) | $E$ (nm) | $S$ (nm) |
|---|---:|---:|---:|---:|
| Best focus | $0$ | 0 | 10 | 4.47 |
| Least squares | $-1/3$ | 3.33 | 6.67 | 2.98 |
| Minimax | $-1/2$ | 5 | 5 | 3.42 |

The positive biases make the line too wide at best focus to offset its narrowing at the ends of the range. For a symmetric line the width error is $2e$, so the minimax worst width error is 10 nm.

## 3. Small and large bias [3 marks]

**Worst error.** For $u\ge-\tfrac12$, $G=1+u$. A small bias of sign opposite to $b$ thus lowers the worst error by its own magnitude. For $u\le-\tfrac12$, $G=|u|$, and further bias raises it at the same rate. The crossover is the optimum itself. For large positive $u$, $G=u(1+1/u)$; for large negative $u$, $G=|u|$ without a correction.

**Root-mean-square error.** Let $v=u+\tfrac13$. Expansion of the square root gives

$$Q\simeq\frac{2}{3\sqrt5}\left(1+\frac{45}{8}v^2\right)\quad(|v|\to0),\qquad
Q\simeq|v|+\frac{2}{45|v|}\quad(|v|\to\infty).$$

The leading forms meet at $|v|=2/(3\sqrt5)$, a departure of 2.98 nm from the least-squares bias. A small departure $v$ costs second order in $S$, whereas a small departure from the minimax bias costs first order in $E$.

## 4. Small and large focus range [5 marks]

**Bias chosen anew for each range.** With $g=1,\tfrac23,\tfrac12$ for best-focus, least-squares and minimax correction, the condition $g|b|Z^2\le\tau$ gives

$$Z_{\rm tol}=\sqrt{\frac{\tau}{g|b|}} .$$

The half-ranges are 155 nm, 190 nm and 219 nm respectively. Of the three, the minimax correction alone meets the tolerance over the required range. It extends the best-focus half-range by a factor $\sqrt2$.

**Mask frozen after design.** Let the bias be $-bZ_d^2/2$, designed for half-range $Z_d$, and let the range used be $Z=rZ_d$. The two end values give

$$\frac{E}{|b|Z_d^2}=\max\left(\tfrac12,\;r^2-\tfrac12\right),$$

against $r^2$ for the best-focus mask. The limits are as follows.

- For $r\le1$, the worst error stays at $\tfrac12$, set at best focus.
- Just above the design range, with $r=1+\eta$, it is $\tfrac12+2\eta+\eta^2$.
- For $r\to\infty$, it is $r^2[1-1/(2r^2)]$, so the relative benefit over best-focus correction vanishes.

The curves of the two masks cross at $r=1/\sqrt2$. With $Z_d$ = 200 nm this is 141 nm: in a smaller range the best-focus mask has the smaller worst error.

## 5. Small and large focus offset [5 marks]

Let the range be centred at a known offset $d$, so that $|z-d|\le Z$, and put $\delta=|d|/Z$. The optimal bias is minus the midpoint of the values of $bz^2$, and the least worst error is half their spread.

If $\delta\le1$, best focus lies in the range and $z^2/Z^2$ covers $0$ to $(1+\delta)^2$. If $\delta\ge1$, it covers $(\delta-1)^2$ to $(\delta+1)^2$. Hence

$$\frac{E_{\min}}{|b|Z^2}=\begin{cases}\tfrac12(1+\delta)^2,&\delta\le1,\\[2pt]2\delta,&\delta\ge1,\end{cases}
\qquad
\frac{e_0}{bZ^2}=\begin{cases}-\tfrac12(1+\delta)^2,&\delta\le1,\\[2pt]-(1+\delta^2),&\delta\ge1.\end{cases}$$

For small offset the leading relative correction to $E_{\min}$ is $2\delta$. The regimes join at $\delta=1$ with equal value and slope.

For the least-squares choice, the mean of $z^2/Z^2$ is $\delta^2+\tfrac13$, and its variance gives

$$\frac{S_{\min}}{|b|Z^2}=\sqrt{\frac4{45}+\frac43\delta^2}.$$

Its leading relative correction at small offset is $\tfrac{15}{2}\delta^2$; its large-offset form is $2\delta/\sqrt3$, with relative correction $1/(30\delta^2)$. The leading forms cross at $\delta=1/\sqrt{15}$, or $|d|$ = 51.6 nm.

For a given offset of 50 nm, the minimax bias becomes 7.81 nm, and the least worst error has the same magnitude.

## 6. Small and large dose error [3 marks]

Add a dose term $a t$, with $-1\le t\le1$ independent of defocus and $a\ge0$. For each $z$ the worst sign of $t$ adds $a$ to $|e_0+bz^2|$. The minimax bias is therefore unchanged, and

$$E=|b|Z^2G(u)+a .$$

With $\alpha=a/(|b|Z^2)$, the ratio of minimax to best-focus worst error is

$$\rho=\frac{\tfrac12+\alpha}{1+\alpha}\simeq
\begin{cases}\tfrac12+\tfrac12\alpha,&\alpha\to0,\\[2pt]1-1/(2\alpha),&\alpha\to\infty.\end{cases}$$

Dose and focus contribute equally to the minimax error at $\alpha=\tfrac12$, or $Z=\sqrt{2a/|b|}$. For an assumed amplitude $a$ = 2 nm this crossover is at 126 nm. Over the full range the ratio is 0.583, and the absolute gain remains $|b|Z^2/2$.

## 7. Small and large quartic term [5 marks]

Let the error be $e_0+bz^2+cz^4$, and define $\kappa=cZ^2/b$. In units of $bZ^2$, the focus-dependent part is $f(s)=s+\kappa s^2$. An interior extremum at $s=-1/(2\kappa)$ appears when $\kappa<-\tfrac12$. Half the spread of $f$ is the scaled minimax error:

$$\frac{E_{\min}}{|b|Z^2}=\begin{cases}
\tfrac12(1+\kappa),&\kappa\ge-\tfrac12,\\[3pt]
\dfrac{1}{8|\kappa|},&-1\le\kappa\le-\tfrac12,\\[6pt]
\dfrac{(2|\kappa|-1)^2}{8|\kappa|},&\kappa\le-1.
\end{cases}$$

In the first regime the bias is $-\tfrac12(1+\kappa)bZ^2$, so a small quartic term changes both bias and error by the relative amount $\kappa$. For large $|\kappa|$ the scaled error is $\tfrac12|\kappa|$, with leading correction $+\tfrac12$ for positive $\kappa$ and $-\tfrac12$ for negative $\kappa$.

For an assumed $c$ = 1.25 × 10⁻⁹ nm⁻³, $\kappa$ = −0.200, which lies in the first regime. The minimax error becomes 4 nm. The extremum enters the range at $Z=\sqrt{|b/(2c)|}$ = 316 nm, and the quadratic and quartic terms have equal magnitude at 447 nm.

## 8. Scaling with wavelength and aperture [5 marks]

Use scalar, paraxial imaging of a thin mask with real transmission, an unaberrated pupil and a source symmetric under inversion. Read the edge at a fixed fraction of the clear-field intensity. At pupil radius $\rho_p$, scaled to 1 at the edge, defocus adds the phase $\Phi\rho_p^2$ with

$$\Phi=\frac{\pi\,\mathrm{NA}^2z}{\lambda}.$$

Complex conjugation of the field reverses $z$ and exchanges opposite source points, so the summed intensity is even in $z$. Transverse lengths scale as $\lambda/\mathrm{NA}$. At fixed scaled mask, source and threshold, and with nonzero intensity slope at the edge, the leading focus shift is

$$bz^2=\frac{\lambda}{\mathrm{NA}}\beta\Phi^2,\qquad b=\frac{\pi^2\beta\,\mathrm{NA}^3}{\lambda},$$

where $\beta$ is dimensionless. Thus $E_{\min}\propto\mathrm{NA}^3Z^2/\lambda$. If the tolerance also scales, $\tau=\theta\lambda/\mathrm{NA}$, the minimax half-range is

$$Z_{\rm tol}=\frac{\lambda}{\pi\,\mathrm{NA}^2}\sqrt{\frac{2\theta}{|\beta|}} .$$

The assumed curvature corresponds to $\beta$ = −0.0291. Raising the aperture to a given 0.7, with the scaled line fixed and $Z$ unchanged, raises the minimax error to 7.94 nm within this scaling.

The paraxial step has its own limits. The ratio of the full path difference $z(1-\sqrt{1-\mathrm{NA}^2})$ at the pupil edge to its paraxial value $z\,\mathrm{NA}^2/2$ is

$$\frac{2}{1+\sqrt{1-\mathrm{NA}^2}}\simeq1+\frac{\mathrm{NA}^2}{4}\quad(\mathrm{NA}\to0),$$

and it tends to 2 as $\mathrm{NA}\to1$. It is halfway between these limits at $\mathrm{NA}=2\sqrt2/3$. At the assumed aperture it is 1.11, against 1.09 from the leading correction.